# Russian roulette on particle weights in ballistic transport: test program

```python
"""Russian roulette on particle weights, tested for ballistic transport in a hole.

Result under test: a weight w <= w0 is set to w0 with probability w/w0, else to 0.
The mean weight stays w and the weight variance is w*(w0-w). For a linear tally,
  Var(with roulette) = Var(without) + sum_k E[ W_k*(w0-W_k)*S_k^2 ],
W_k = weight just before roulette k (0 if already deleted),
S_k = later score per unit weight on the same path without further roulette.
Example: HfCl4 entering a closed cylindrical hole, constant sticking probability,
diffuse re-emission; tally = fraction stuck in the lower half, bottom included.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

# Rough typical inputs
diameter, depth = 50.0, 400.0          # nm
sticking = 0.1
threshold, w0 = 0.25, 0.5              # roulette below threshold, promotion to w0
temperature, pressure = 573.0, 0.1     # K, Torr
molecule_size = 0.7                    # nm, rough collision diameter of HfCl4
site_density = 2.0                     # adsorbed molecules per nm^2 at saturation
mass = (178.49 + 4 * 35.45) * const.atomic_mass

# ---- One roulette, from the definition of mean and variance ----
w, c = sp.symbols("w c", positive=True)
outcomes = [(c, w / c), (sp.Integer(0), 1 - w / c)]
mean_weight = sum(value * prob for value, prob in outcomes)
var_weight = sum((value - mean_weight) ** 2 * prob for value, prob in outcomes)
assert sp.simplify(mean_weight - w) == 0
assert sp.simplify(var_weight - w * (c - w)) == 0
# Random incoming weight, density 2w/c^2 on (0, c)
density = 2 * w / c**2
average = lambda f: sp.integrate(sp.expand(f * density), (w, 0, c))
promoted = average(w / c)
var_after = c**2 * promoted * (1 - promoted)
var_before = average(w**2) - average(w) ** 2
assert sp.simplify(var_after - var_before - average(w * (c - w))) == 0


# ---- Ring model: Markov chain between wall rings and the bottom disc ----
def disc_view(distance):
    """View factor between equal coaxial discs of the hole's diameter."""
    h = np.abs(distance) / (diameter / 2)
    return 1 + h**2 / 2 - h / 2 * np.sqrt(h**2 + 4)


def ring_model(rings):
    edges = np.linspace(0, depth, rings + 1)
    top, low = edges[:-1], edges[1:]
    area_ratio = diameter / (4 * (depth / rings))
    a, b = top[:, None], low[:, None]
    hop = np.zeros((rings + 1, rings + 1))
    hop[:rings, :rings] = np.eye(rings) + area_ratio * (
        disc_view(top - b) - disc_view(top - a)
        - disc_view(low - b) + disc_view(low - a))
    bottom_to_ring = disc_view(depth - low) - disc_view(depth - top)
    hop[:rings, rings] = area_ratio * bottom_to_ring
    hop[rings, :rings] = bottom_to_ring
    first = np.append(disc_view(top) - disc_view(low), disc_view(depth))
    tally = np.append((top + low) / 2 > depth / 2, True).astype(float)
    return hop, first, tally


def plain_moments(hop, tally, beta):
    """First and second moment of the score of a unit weight arriving at a cell."""
    keep, one = 1 - beta, np.eye(len(tally))
    m = np.linalg.solve(one - keep * hop, beta * tally)
    source = beta**2 * tally + 2 * beta * keep * tally * (hop @ m)
    q = np.linalg.solve(one - keep**2 * hop, source)
    return m, q


hop, first, tally = ring_model(160)
m, q = plain_moments(hop, tally, sticking)
mean_plain = first @ m
var_plain = first @ q - mean_plain**2
hop_c, first_c, tally_c = ring_model(80)
mean_coarse = first_c @ plain_moments(hop_c, tally_c, sticking)[0]
grid_change = abs(mean_coarse / mean_plain - 1)
assert grid_change < 5e-3

steps = 600


def schedule(max_roulettes):
    """Arrival weight and continuation probability at each collision."""
    weight, go_on, events = np.zeros(steps), np.ones(steps), []
    current, alive = 1.0, 1.0
    for n in range(steps):
        weight[n] = current
        current *= 1 - sticking
        if current < threshold and len(events) < max_roulettes:
            events.append((n, current, alive))
            go_on[n] = current / w0
            alive *= go_on[n]
            current = w0
    return weight, go_on, events


def game_moments(weight, go_on):
    """Mean and variance of the whole game by backward recursion."""
    mean, second = np.zeros(len(tally)), np.zeros(len(tally))
    for n in reversed(range(steps)):
        score = sticking * weight[n] * tally
        next_mean, next_second = go_on[n] * (hop @ mean), go_on[n] * (hop @ second)
        second = score**2 + 2 * score * next_mean + next_second
        mean = score + next_mean
    return first @ mean, first @ second - (first @ mean) ** 2


arrivals = [first]                     # cell distribution at each collision
for n in range(steps - 1):
    arrivals.append(arrivals[-1] @ hop)

weight, go_on, events = schedule(steps)
future_square = [arrivals[n] @ hop @ q for n, _, _ in events]
terms = [alive * wk * (w0 - wk) * s2
         for (n, wk, alive), s2 in zip(events, future_square)]
added = sum(terms)
mean_game, var_game = game_moments(weight, go_on)
assert abs(mean_game / mean_plain - 1) < 1e-9
assert abs((var_game - var_plain) / added - 1) < 1e-8
mean_one, var_one = game_moments(*schedule(1)[:2])
assert abs(mean_one / mean_plain - 1) < 1e-9
assert abs((var_one - var_plain) / terms[0] - 1) < 1e-8

# Deleting every light particle without promotion: bias found in two ways
n_first, w_first, _ = events[0]
future_mean = arrivals[n_first] @ hop @ m
cut_go_on = (np.arange(steps) < n_first).astype(float)
mean_cut = game_moments((1 - sticking) ** np.arange(steps), cut_go_on)[0]
assert abs((mean_plain - mean_cut) / (w_first * future_mean) - 1) < 1e-8

alive_before = np.concatenate(([1.0], np.cumprod(go_on)[:-1]))
hits_game = sum(p * d.sum() for p, d in zip(alive_before, arrivals))
hits_plain = 1 + 4 * depth / diameter  # wall and bottom area over opening area


# ---- Three-dimensional ray tracer, lengths in hole radii ----
def trace(count, roulette, rng):
    height = depth / (diameter / 2)
    score, hits = np.zeros(count), np.zeros(count)
    idx, wt = np.arange(count), np.ones(count)
    radius, angle = np.sqrt(rng.random(count)), 2 * np.pi * rng.random(count)
    x, y, z = radius * np.cos(angle), radius * np.sin(angle), np.zeros(count)
    u, phi = rng.random(count), 2 * np.pi * rng.random(count)
    dx, dy = np.sqrt(1 - u) * np.cos(phi), np.sqrt(1 - u) * np.sin(phi)
    dz = np.sqrt(u)
    while idx.size:
        a, b = dx**2 + dy**2, x * dx + y * dy
        root = np.sqrt(np.maximum(b**2 + a * (1 - x**2 - y**2), 0))
        t = (root - b) / a
        inside = z + t * dz > 0
        idx, wt, x, y, z, dx, dy, dz, t = (
            v[inside] for v in (idx, wt, x, y, z, dx, dy, dz, t))
        bottom = z + t * dz > height
        t[bottom] = (height - z[bottom]) / dz[bottom]
        x, y, z = x + t * dx, y + t * dy, z + t * dz
        z[bottom] = height
        norm = np.where(bottom, 1.0, np.hypot(x, y))
        x, y = x / norm, y / norm
        hits[idx] += 1
        score[idx] += sticking * wt * (z > height / 2)
        wt = wt * (1 - sticking)
        if roulette:
            light = wt < threshold
            stay = ~light | (rng.random(wt.size) < wt / w0)
            wt = np.where(light, w0, wt)
            idx, wt, x, y, z, bottom = (
                v[stay] for v in (idx, wt, x, y, z, bottom))
        u, phi = rng.random(idx.size), 2 * np.pi * rng.random(idx.size)
        normal, side = np.sqrt(u), np.sqrt(1 - u)
        s1, s2 = side * np.cos(phi), side * np.sin(phi)
        dx = np.where(bottom, s1, -normal * x - s1 * y)
        dy = np.where(bottom, s2, -normal * y + s1 * x)
        dz = np.where(bottom, -normal, s2)
    return score, hits


def statistics(sample):
    dev2 = (sample - sample.mean()) ** 2
    size = np.sqrt(len(sample))
    return sample.mean(), sample.std() / size, dev2.mean(), dev2.std() / size


rng = np.random.default_rng(20)
histories = 200000
score_p, count_p = trace(histories, False, rng)
score_r, count_r = trace(histories, True, rng)
mp, mp_err, vp, vp_err = statistics(score_p)
mr, mr_err, vr, vr_err = statistics(score_r)
hp, hp_err = statistics(count_p)[:2]
hr, hr_err = statistics(count_r)[:2]
# 4.5 standard errors of sampling, plus the small ring-size error
ring_error = 2 * grid_change
assert abs(mp - mean_plain) < 4.5 * mp_err + ring_error * mean_plain
assert abs(mr - mean_plain) < 4.5 * mr_err + ring_error * mean_plain
assert abs(vp - var_plain) < 4.5 * vp_err + ring_error * var_plain
assert abs(vr - var_game) < 4.5 * vr_err + ring_error * var_game
added_mc, added_err = vr - vp, np.hypot(vp_err, vr_err)
assert abs(added_mc - added) < 4.5 * added_err + ring_error * added
assert added_mc > 5 * added_err        # the sampled effect is resolved
assert abs(hp - hits_plain) < 4.5 * hp_err
assert abs(hr - hits_game) < 4.5 * hr_err + ring_error * hits_game
gain = var_plain * hits_plain / (var_game * hits_game)
assert gain > 1

# ---- Size of neglected effects ----
gas_density = pressure * const.torr / (const.k * temperature)
speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
free_path = 1 / (np.sqrt(2) * np.pi * (molecule_size * 1e-9) ** 2 * gas_density)
knudsen = free_path / (diameter * 1e-9)
flux = gas_density * speed / 4
time_sites = 0.1 * site_density * 1e18 / (sticking * flux)
diffusivity = diameter * 1e-9 * speed / 3
time_gas = (depth * 1e-9) ** 2 / (2 * diffusivity)
mean_less = first @ plain_moments(hop, tally, 0.9 * sticking)[0]
assert knudsen > 100 and time_gas < 0.1 * time_sites

print(f"Hole diameter, depth: {diameter:.0f}, {depth:.0f} nm")
print(f"Sticking probability: {sticking:.2f}")
print(f"Roulette threshold, promoted weight w0: {threshold:.2f}, {w0:.2f}")
print(f"Temperature: {temperature:.0f} K; HfCl4 pressure: {pressure:.2f} Torr")
print(f"Rough molecule size: {molecule_size:.1f} nm")
print(f"Rough saturation density: {site_density:.1f} per nm^2")
print("-- Exact moments of the ring model (160 rings), per entering molecule")
print(f"Mean fraction stuck in lower half: {mean_plain:.5f}")
print(f"Relative change of mean, 80 to 160 rings: {grid_change:.1e}")
print(f"Variance without roulette: {var_plain:.6f}")
for k in range(3):
    n, wk, alive = events[k]
    print(f"Roulette {k+1}: after collision {n+1}, weight w {wk:.5f}")
    print(f"  promotion probability w/w0: {wk/w0:.5f}")
    print(f"  weight variance w(w0-w): {wk*(w0-wk):.6f}")
    print(f"  chance of surviving earlier roulettes: {alive:.5f}")
    print(f"  mean square later score E[S^2]: {future_square[k]:.6f}")
    print(f"  added tally variance: {terms[k]:.3e}")
print(f"Added variance, all roulettes, formula: {added:.6f}")
print(f"Added variance, direct recursion: {var_game-var_plain:.6f}")
print(f"Variance with roulette: {var_game:.6f}")
print(f"Variance ratio with/without: {var_game/var_plain:.4f}")
print(f"Mean later score E[S] at roulette 1: {future_mean:.5f}")
print(f"Mean if light particles are just deleted: {mean_cut:.5f}")
print(f"Relative bias of plain deletion: {100*(mean_cut/mean_plain-1):.1f} %")
print(f"Collisions per history without roulette: {hits_plain:.2f}")
print(f"Collisions per history with roulette: {hits_game:.2f}")
print(f"Efficiency gain over weighted paths without roulette (variance x collisions): {gain:.2f}")
for name, v in (("without", var_plain), ("with", var_game)):
    rel = 100 * np.sqrt(v / 1e4) / mean_plain
    print(f"Relative error, 10000 histories, {name} roulette: {rel:.2f} %")
print(f"-- Ray tracer, {histories} histories per run (+- standard error)")
print(f"Mean without roulette: {mp:.5f} +- {mp_err:.5f}")
print(f"Mean with roulette: {mr:.5f} +- {mr_err:.5f}")
print(f"Variance without roulette: {vp:.5f} +- {vp_err:.5f}")
print(f"Variance with roulette: {vr:.5f} +- {vr_err:.5f}")
print(f"Added variance: {added_mc:.5f} +- {added_err:.5f}")
print(f"Collisions without roulette: {hp:.2f} +- {hp_err:.2f}")
print(f"Collisions with roulette: {hr:.2f} +- {hr_err:.2f}")
print("-- Neglected effects")
print(f"Without carrier gas, mean free path: {free_path*1e6:.0f} um; Knudsen number: {knudsen:.0f}")
print(f"Time to fill 10 % of sites at full mouth flux: {time_sites*1e6:.0f} us")
print(f"Time for gas to fill the hole: {time_gas*1e6:.3f} us")
print(f"Tally change if sticking falls 10 %: {100*(mean_less/mean_plain-1):.1f} %")
print(f"Molecule size over hole diameter: {100*molecule_size/diameter:.1f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Hole diameter, depth: 50, 400 nm
Sticking probability: 0.10
Roulette threshold, promoted weight w0: 0.25, 0.50
Temperature: 573 K; HfCl4 pressure: 0.10 Torr
Rough molecule size: 0.7 nm
Rough saturation density: 2.0 per nm^2
-- Exact moments of the ring model (160 rings), per entering molecule
Mean fraction stuck in lower half: 0.05735
Relative change of mean, 80 to 160 rings: 2.4e-03
Variance without roulette: 0.025421
Roulette 1: after collision 14, weight w 0.22877
  promotion probability w/w0: 0.45754
  weight variance w(w0-w): 0.062049
  chance of surviving earlier roulettes: 1.00000
  mean square later score E[S^2]: 0.080674
  added tally variance: 5.006e-03
Roulette 2: after collision 21, weight w 0.23915
  promotion probability w/w0: 0.47830
  weight variance w(w0-w): 0.062382
  chance of surviving earlier roulettes: 0.45754
  mean square later score E[S^2]: 0.091298
  added tally variance: 2.606e-03
Roulette 3: after collision 28, weight w 0.23915
  promotion probability w/w0: 0.47830
  weight variance w(w0-w): 0.062382
  chance of surviving earlier roulettes: 0.21884
  mean square later score E[S^2]: 0.094694
  added tally variance: 1.293e-03
Added variance, all roulettes, formula: 0.010042
Added variance, direct recursion: 0.010042
Variance with roulette: 0.035464
Variance ratio with/without: 1.3950
Mean later score E[S] at roulette 1: 0.10815
Mean if light particles are just deleted: 0.03261
Relative bias of plain deletion: -43.1 %
Collisions per history without roulette: 33.00
Collisions per history with roulette: 8.55
Efficiency gain over weighted paths without roulette (variance x collisions): 2.77
Relative error, 10000 histories, without roulette: 2.78 %
Relative error, 10000 histories, with roulette: 3.28 %
-- Ray tracer, 200000 histories per run (+- standard error)
Mean without roulette: 0.05695 +- 0.00035
Mean with roulette: 0.05690 +- 0.00042
Variance without roulette: 0.02520 +- 0.00023
Variance with roulette: 0.03498 +- 0.00042
Added variance: 0.00979 +- 0.00047
Collisions without roulette: 33.11 +- 0.16
Collisions with roulette: 8.53 +- 0.02
-- Neglected effects
Without carrier gas, mean free path: 273 um; Knudsen number: 5451
Time to fill 10 % of sites at full mouth flux: 24 us
Time for gas to fill the hole: 0.025 us
Tally change if sticking falls 10 %: 5.9 %
Molecule size over hole diameter: 1.4 %
ALL CHECKS PASSED
```
